# Apparent Curie–Weiss temperature of a ferroelectric with series grain-boundary layers: a numerical check

```python
# Result under test: a grain with permittivity C/(T-T0) in series with a
# boundary of constant permittivity eps_b and thickness fraction f obeys
#   1/eps_eff = (T-theta)/C_app,  C_app = C/(1-f),
#   theta = T0 - f*C/((1-f)*eps_b).
# C: Curie constant (K); T0: grain Curie-Weiss temperature (K);
# theta: apparent Curie-Weiss temperature (K). Permittivities are relative.
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0, e, k, m_e
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

C, T0, f, eps_b = 150000.0, 385.0, 0.01, 100.0
period_nm = 100.0
boundary_nm = f * period_nm
temps = np.linspace(410.0, 510.0, 11)


def grain(T):
    return C / (T - T0)


def series(eps_g, eps_layer=eps_b, frac=f):
    return 1 / ((1 - frac) / eps_g + frac / eps_layer)


def drop_formula(frac, eps_layer):
    return frac * C / ((1 - frac) * eps_layer)


def fit_line(eps_values):
    """Curie-Weiss fit: returns intercept temperature and Curie constant."""
    slope, const = np.polyfit(temps, 1 / np.asarray(eps_values), 1)
    return -const / slope, 1 / slope


def solve_stack(thick, eps):
    """Solve div D = 0 for node potentials, unit voltage across the stack."""
    g = eps / thick
    n = len(g) - 1
    A = np.diag(g[:-1] + g[1:])
    A -= np.diag(g[1:-1], 1) + np.diag(g[1:-1], -1)
    rhs = np.zeros(n)
    rhs[-1] = g[-1]
    V = np.concatenate(([0.0], np.linalg.solve(A, rhs), [1.0]))
    field = np.diff(V) / thick
    length = thick.sum()
    energy_twice = np.sum(eps * field**2 * thick)
    return energy_twice * length, field * length


# Random stacks: field solution, then a straight-line fit
rng = np.random.default_rng(4)
for frac, eps_layer in [(f, eps_b), (0.2, 300.0), (0.03, 40.0)]:
    a = rng.uniform(0.5, 1.5, 20)
    b = rng.uniform(0.5, 1.5, 20)
    thick = np.empty(40)
    thick[0::2] = (1 - frac) * a / a.sum()
    thick[1::2] = frac * b / b.sum()
    solved = []
    for T in temps:
        eps = np.where(np.arange(40) % 2 == 0, grain(T), eps_layer)
        value, fields = solve_stack(thick, eps)
        solved.append(value)
        assert np.allclose(fields[1::2], value / eps_layer, rtol=1e-7)
    theta_fit, C_fit = fit_line(solved)
    assert abs(T0 - theta_fit - drop_formula(frac, eps_layer)) < 1e-5
    assert abs(C_fit * (1 - frac) / C - 1) < 1e-7
    if frac == f:
        theta_main, C_main = theta_fit, C_fit
drop = T0 - theta_main
assert abs(drop - 15) < 0.5

# Finite permittivity of the stack as the grain approaches T0
near_T0, _ = solve_stack(np.array([1 - f, f]),
                         np.array([grain(T0 + 1e-4), eps_b]))
assert abs(near_T0 / (eps_b / f) - 1) < 1e-4


# Cube-shaped grains with boundaries on all sides: one eighth of a cell
def cube_cell(eps_g, n_core, n_shell):
    s = np.linspace(0, 1, n_core + 1)
    core_edges = 0.5 * (1 - f) * (1 - (1 - s)**2)
    h = np.concatenate((np.diff(core_edges),
                        np.full(n_shell, 0.5 * f / n_shell)))
    n = len(h)
    inside = np.arange(n) < n_core
    core = (inside[:, None, None] & inside[None, :, None]
            & inside[None, None, :])
    eps = np.where(core, eps_g, eps_b)
    index = np.arange(n**3).reshape(n, n, n)
    widths = [h[:, None, None], h[None, :, None], h[None, None, :]]
    volume = widths[0] * widths[1] * widths[2]
    diag = np.zeros(n**3)
    rows, cols, vals = [], [], []
    for axis in range(3):
        half = widths[axis] / (2 * eps)
        area = volume / widths[axis]
        lo = [slice(None)] * 3
        hi = [slice(None)] * 3
        lo[axis], hi[axis] = slice(0, -1), slice(1, None)
        lo, hi = tuple(lo), tuple(hi)
        g = (area[lo] / (half[lo] + half[hi])).ravel()
        i, j = index[lo].ravel(), index[hi].ravel()
        np.add.at(diag, i, g)
        np.add.at(diag, j, g)
        rows += [i, j]
        cols += [j, i]
        vals += [-g, -g]
    face = h[:, None] * h[None, :]
    g_low = face * 2 * eps[:, :, 0] / h[0]
    g_top = face * 2 * eps[:, :, -1] / h[-1]
    low, top = index[:, :, 0].ravel(), index[:, :, -1].ravel()
    diag[low] += g_low.ravel()
    diag[top] += g_top.ravel()
    rhs = np.zeros(n**3)
    rhs[top] = g_top.ravel()
    rows.append(np.arange(n**3))
    cols.append(np.arange(n**3))
    vals.append(diag)
    A = coo_matrix((np.concatenate(vals),
                    (np.concatenate(rows), np.concatenate(cols)))).tocsc()
    V = spsolve(A, rhs)
    return np.sum(g_low.ravel() * V[low]) / h.sum()


cube = np.array([cube_cell(grain(T), 8, 3) for T in temps])
fine = cube_cell(grain(temps[5]), 11, 4)
assert abs(fine / cube[5] - 1) < 2e-3
core_area = (1 - f)**2
column = core_area * series(grain(temps)) + (1 - core_area) * eps_b
slab = series(core_area * grain(temps) + (1 - core_area) * eps_b)
assert np.all(cube >= column * (1 - 1e-8))
assert np.all(cube <= slab * (1 + 1e-8))
drop_cube = T0 - fit_line(cube)[0]
drop_parallel = T0 - fit_line((1 - f) * grain(temps) + f * eps_b)[0]
assert abs(drop_parallel) < 0.1 * drop

# Background permittivity and temperature-dependent boundary
background = 50.0
drop_background = T0 - fit_line(series(grain(temps) + background))[0]
boundary_slope = -0.001
eps_b_T = eps_b * (1 + boundary_slope * (temps - temps.mean()))
drop_variable = T0 - fit_line(series(grain(temps), eps_b_T))[0]

# Stress: minimize the free energy over volume strain v
P, v, stiff, K, Q, sig = sp.symbols("P v stiff K Q sig")
energy = stiff * P**2 / 2 + K * (v - Q * P**2)**2 / 2 - sig * v
v_min = sp.solve(sp.diff(energy, v), v)[0]
curvature = sp.diff(energy.subs(v, v_min), P, 2).subs(P, 0)
assert sp.simplify(curvature - (stiff - 2 * Q * sig)) == 0
Q_h, stress = 0.02, 100e6
stress_shift = 2 * epsilon_0 * C * Q_h * stress

# Measuring field, field in boundary, nonlinearity of grain
T_mid = temps[5]
eps_mid = series(grain(T_mid))
field_MVcm = 1e-5
field_SI = field_MVcm * 1e8
boundary_field = field_MVcm * eps_mid / eps_b
breakdown = 1.0
beta = 1e9
inv_chi = 1 / (epsilon_0 * grain(T_mid))
P_meas = epsilon_0 * eps_mid * field_SI
nonlinear = 3 * beta * P_meas**2 / inv_chi


def polarization(E):
    return brentq(lambda p: inv_chi * p + beta * p**3 - E, 0, 1, xtol=1e-15)


E_test = 1e6
slope_num = (polarization(E_test * 1.001)
             - polarization(E_test * 0.999)) / (0.002 * E_test)
P_test = polarization(E_test)
assert abs(slope_num * inv_chi * (1 + 3 * beta * P_test**2 / inv_chi)
           - 1) < 1e-5

# Leakage bound: every carrier that reaches the boundary crosses it
sigma_Scm, mobility_cm2 = 1e-11, 0.5
density_cm3 = sigma_Scm / (e * mobility_cm2)
mean_speed = np.sqrt(8 * k * T_mid / (np.pi * m_e))
thermal = np.sqrt(k * T_mid / m_e)
flux = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi),
            0, np.inf)[0] * thermal
assert abs(flux / (mean_speed / 4) - 1) < 1e-8
conductance = e**2 * density_cm3 * 1e6 * flux / (k * T_mid)
capacitance = epsilon_0 * eps_b / (boundary_nm * 1e-9)
corner = conductance / (2 * np.pi * capacitance)
assert corner < 1000 and boundary_field < breakdown

print(f"Curie constant of grain: {C:.0f} K")
print(f"Grain Curie-Weiss temperature T0 (rough): {T0:.0f} K")
print(f"Boundary fraction: {f:.2f}; permittivity: {eps_b:.0f}")
print(f"Grain period: {period_nm:.0f} nm; boundary: {boundary_nm:.1f} nm")
print(f"Fit window: {temps[0]:.0f} to {temps[-1]:.0f} K")
print(f"Constant added to 1/eps: {f / eps_b:.3e}")
print(f"Slope of 1/eps_eff: {1 / C_main:.4e} per K")
print(f"Apparent Curie-Weiss temperature: {theta_main:.2f} K")
print(f"Drop from field solution and fit: {drop:.2f} K")
print(f"Drop from formula: {drop_formula(f, eps_b):.2f} K")
print(f"Drop to first order in f: {f * C / eps_b:.2f} K")
print(f"Apparent Curie constant: {C_main:.0f} K")
print(f"Stack permittivity at T0, eps_b/f: {eps_b / f:.0f}")
for T in (temps[0], T_mid, temps[-1]):
    print(f"T={T:.0f} K: grain eps {grain(T):.0f},"
          f" stack eps {series(grain(T)):.0f}")
for other in (50.0, 200.0):
    print(f"Drop if eps_b={other:.0f}: {drop_formula(f, other):.2f} K")
big = 1000.0
print(f"Drop for period {big:.0f} nm, same boundary:"
      f" {drop_formula(boundary_nm / big, eps_b):.2f} K")
print(f"Drop, cube grains with side walls (coarse mesh): {drop_cube:.2f} K")
print(f"Drop, boundary only in parallel: {drop_parallel:.2f} K")
print(f"Grain background permittivity (rough): {background:.0f}")
print(f"Drop with this background: {drop_background:.2f} K")
print(f"Boundary eps slope (assumed): {100 * boundary_slope:.1f} % per K")
print(f"Drop with this slope: {drop_variable:.2f} K")
print(f"Electrostriction Q_h (rough): {Q_h:.2f} m^4/C^2")
print(f"Hydrostatic tension (assumed): {stress / 1e6:.0f} MPa")
print(f"T0 rise from this tension: {stress_shift:.1f} K")
print(f"Mean measuring field: {field_MVcm:.1e} MV/cm")
print(f"Field in boundary at {T_mid:.0f} K: {boundary_field:.1e} MV/cm")
print(f"Breakdown field (rough): {breakdown:.0f} MV/cm")
print(f"Cubic field coefficient (rough): {beta:.0e} J m^5/C^4")
print(f"Relative nonlinearity of grain: {nonlinear:.1e}")
print(f"Grain conductivity (rough): {sigma_Scm:.0e} S/cm")
print(f"Carrier mobility (rough): {mobility_cm2:.1f} cm2/Vs")
print(f"Carrier density: {density_cm3:.1e} cm^-3")
print(f"Leakage corner frequency, upper bound: {corner:.1f} Hz")
print("success")
```

It prints:

```
Curie constant of grain: 150000 K
Grain Curie-Weiss temperature T0 (rough): 385 K
Boundary fraction: 0.01; permittivity: 100
Grain period: 100 nm; boundary: 1.0 nm
Fit window: 410 to 510 K
Constant added to 1/eps: 1.000e-04
Slope of 1/eps_eff: 6.6000e-06 per K
Apparent Curie-Weiss temperature: 369.85 K
Drop from field solution and fit: 15.15 K
Drop from formula: 15.15 K
Drop to first order in f: 15.00 K
Apparent Curie constant: 151515 K
Stack permittivity at T0, eps_b/f: 10000
T=410 K: grain eps 6000, stack eps 3774
T=460 K: grain eps 2000, stack eps 1681
T=510 K: grain eps 1200, stack eps 1081
Drop if eps_b=50: 30.30 K
Drop if eps_b=200: 7.58 K
Drop for period 1000 nm, same boundary: 1.50 K
Drop, cube grains with side walls (coarse mesh): 15.08 K
Drop, boundary only in parallel: 0.03 K
Grain background permittivity (rough): 50
Drop with this background: 17.45 K
Boundary eps slope (assumed): -0.1 % per K
Drop with this slope: 13.82 K
Electrostriction Q_h (rough): 0.02 m^4/C^2
Hydrostatic tension (assumed): 100 MPa
T0 rise from this tension: 5.3 K
Mean measuring field: 1.0e-05 MV/cm
Field in boundary at 460 K: 1.7e-04 MV/cm
Breakdown field (rough): 1 MV/cm
Cubic field coefficient (rough): 1e+09 J m^5/C^4
Relative nonlinearity of grain: 1.2e-08
Grain conductivity (rough): 1e-11 S/cm
Carrier mobility (rough): 0.5 cm2/Vs
Carrier density: 1.2e+08 cm^-3
Leakage corner frequency, upper bound: 3.0 Hz
success
```
